# Bose–Einstein condensation for arbitrary dimension and dispersion

## Premises and conventions

We consider identical, non-interacting, spinless bosons in a $d$-dimensional cube of side $L$ and volume $V=L^d$, with periodic boundary conditions. The allowed wave vectors are $\mathbf k=2\pi\mathbf l/L$, where $\mathbf l$ is a vector of $d$ integers. The single-particle energy is

$$E=A|\mathbf k|^s,\qquad A>0,\quad s>0,$$

so the ground state $\mathbf k=0$ is non-degenerate and has zero energy.

The gas is described in the grand canonical ensemble at temperature $T>0$, with $\beta=1/k_BT$, chemical potential $\mu$ and fugacity $z=e^{\beta\mu}$. The fugacity is adjusted so that the mean particle number has a prescribed value $N$.

- The **thermodynamic limit** is $L\to\infty$ at fixed $T$ and fixed density $n=N/V$. Equations for extensive quantities are meant to leading order in $V$.
- The gas is **condensed** if the mean ground-state occupation $N_0$ gives a fraction $N_0/N$ with a positive limit.
- The **heat capacity** is $C_V=(\partial U/\partial T)_{N,V}$, where $U$ is the mean energy and the thermodynamic limit is taken before the derivative. We write $c=C_V/Nk_B$.

## Problem 1. The density of states

*Show that the density of states of a large box is a power law, and find its exponent and prefactor.*

**Solution.** Each allowed wave vector occupies a cell of volume $(2\pi/L)^d$ in $\mathbf k$-space. The states with energy below $E$ fill a ball of radius $(E/A)^{1/s}$. The $d$-dimensional unit ball has volume $\Omega_d=\pi^{d/2}/\Gamma(d/2+1)$, so the number of these states is

$$\mathcal N(E)=\frac{V\,\Omega_d}{(2\pi)^d}\left(\frac EA\right)^{d/s}.$$

Differentiation with respect to $E$ gives the density of states

$$D(E)=C\,E^{a-1},\qquad a=\frac ds,\qquad C=\frac{a\,V\,\Omega_d}{(2\pi)^dA^{a}}.\tag{1}$$

The prefactor $C$ is proportional to the volume, and the exponent depends on dimension and dispersion through the ratio $a$. For later use we form the single-particle partition function in the continuum,

$$Z(T)=\int_0^\infty D(E)\,e^{-\beta E}\,dE=C\,\Gamma(a)\,(k_BT)^a.\tag{2}$$

## Problem 2. Particle number and energy at fixed fugacity

*Find $N$ and $U$ in the thermodynamic limit for a fixed fugacity $0<z<1$.*

**Solution.** A state of energy $E$ holds $p=0,1,2,\dots$ bosons with statistical weight $(ze^{-\beta E})^p$. The sum of these weights converges for every state, including the ground state, if $z<1$. The mean occupation is then

$$f(E)=\frac{1}{z^{-1}e^{\beta E}-1}=\sum_{j=1}^\infty z^je^{-j\beta E}.\tag{3}$$

At fixed $z<1$ this function is bounded and continuous, and it decays exponentially with $E$. The sum over wave vectors, divided by $V$, is therefore a Riemann sum that converges to the integral with the weight $D(E)/V$.

All terms of the series in (3) are positive, so we may integrate term by term with

$$\int_0^\infty E^{\nu-1}e^{-j\beta E}\,dE=\Gamma(\nu)\left(\frac{k_BT}{j}\right)^{\nu},\qquad \nu>0.$$

The resulting sums are the Bose functions, defined for any real order $\nu$ and $0<z<1$ by

$$g_\nu(z)=\sum_{j=1}^\infty\frac{z^j}{j^\nu},\qquad z\,\frac{dg_\nu}{dz}=g_{\nu-1}(z).\tag{4}$$

The particle number needs $\nu=a$. The energy carries one more factor of $E$ and needs $\nu=a+1$. With $\Gamma(a+1)=a\,\Gamma(a)$ we obtain

$$N=Z(T)\,g_a(z),\qquad U=a\,k_BT\,Z(T)\,g_{a+1}(z).\tag{5}$$

## Problem 3. When does the number equation have a solution?

*For given $n$ and $T$, decide whether the first of equations (5) has a solution $z<1$. Show that the gas is not condensed when it does.*

**Solution.** The function $g_a(z)$ rises continuously and strictly from $g_a(0)=0$, so the answer depends on its limit as $z\to1$.

For $a\le1$ we have $j^{-a}\ge j^{-1}$ in every term, and hence

$$g_a(z)\ge g_1(z)=-\ln(1-z)\longrightarrow\infty\qquad(z\to1).\tag{6}$$

Thus $g_a$ takes every positive value, and a solution $z<1$ exists at every density and every $T>0$.

For $a>1$ the series converges at $z=1$ to the Riemann zeta function, $g_a(1)=\zeta(a)$. A solution $z<1$ then exists if and only if $N<Z(T)\,\zeta(a)$. Since $Z\propto T^a$, this condition reads $T>T_c$, with the critical temperature defined by

$$N=C\,\Gamma(a)\,\zeta(a)\,(k_BT_c)^a.\tag{7}$$

Because $C\propto V$, the critical temperature depends on $N$ and $V$ through the density, as $T_c\propto n^{1/a}$. Dividing (5) by (7) gives the equation for the fugacity above the critical temperature,

$$g_a(z)=\zeta(a)\left(\frac{T_c}{T}\right)^a.\tag{8}$$

It remains to connect the solution $z$ with a finite box. There the mean particle number rises strictly from zero to infinity as the fugacity goes from 0 to 1, so one value $z_L$ gives the prescribed $N$. Choose any $z'$ and $z''$ with $0<z'<z<z''<1$. By Problem 2, a sufficiently large box has a density below $n$ at $z'$ and above $n$ at $z''$, so $z_L$ lies between them. Hence $z_L\to z$, and

$$N_0\longrightarrow\frac{z}{1-z}$$

stays finite while $N$ grows with the volume. The fraction $N_0/N$ tends to zero. **There is no condensation at any $T>0$ for $a\le1$, and none above $T_c$ for $a>1$.**

## Problem 4. The condensate fraction

*Let $a>1$ and $T\le T_c$. Find the number of particles in excited states, and from it $N_0/N$.*

**Solution.** First, $z_L$ must tend to 1. If it stayed below some $z^*<1$ along a sequence of growing boxes, the limiting density would be at most $Z\,g_a(z^*)/V$. This is less than $Z\,\zeta(a)/V$, which is at most $n$ for $T\le T_c$, and we have a contradiction.

As $z_L\to1$ the occupations of the lowest states become unbounded, so the passage from sum to integral needs a new argument. We set the ground state aside and split the excited states at a small wave number $\delta$. For $|\mathbf k|>\delta$ the occupation (3) stays bounded and continuous up to $z=1$, and the Riemann sum converges as before.

For $0<|\mathbf k|\le\delta$ the inequality $e^x-1\ge x$ gives

$$f\le\frac{k_BT}{A|\mathbf k|^s}.$$

Group the integer vectors $\mathbf l$ by $r=\max_i|l_i|$. The group with a given $r$ has $(2r+1)^d-(2r-1)^d\le2d\,(3r)^{d-1}$ members, each with $|\mathbf k|\ge2\pi r/L$. The density held by these states therefore obeys

$$\frac1V\sum_{0<|\mathbf k|\le\delta}f\;\le\;B\,L^{s-d}\sum_{1\le r\le\delta L/2\pi}r^{d-s-1}\;\le\;B'\,\delta^{\,d-s},$$

where $B$ and $B'$ are independent of $L$ and $\delta$. The last step uses $d>s$, which is the condition $a>1$. The bound vanishes as $\delta\to0$, uniformly in $L$.

Taking first $L\to\infty$ and then $\delta\to0$, we find that the excited states hold the number given by the integral at $z=1$:

$$N_{\rm ex}=Z(T)\,\zeta(a)=N\left(\frac{T}{T_c}\right)^a.$$

The remaining particles are in the ground state, so

$$\boxed{\frac{N_0}{N}=1-\left(\frac{T}{T_c}\right)^a\qquad(a>1,\ T\le T_c).}\tag{9}$$

This fraction is positive for $T<T_c$. Together with Problem 3, it proves the criterion: **the gas condenses at a non-zero temperature if and only if $a=d/s>1$.**

## Problem 5. The heat capacity in both regimes

*Find $c$ for the condensed gas and for the gas with $z<1$, and take the high-temperature limit.*

**Solution.** The energy held by an excited state obeys $Ef(E)\le k_BT$, and the ground state holds none. The energy sum thus has bounded terms even as $z\to1$, and the second of equations (5) remains valid in that limit. Below $T_c$ we set $z=1$ and use $Z=N(T/T_c)^a/\zeta(a)$:

$$U=a\,Nk_BT\,\frac{\zeta(a+1)}{\zeta(a)}\left(\frac T{T_c}\right)^a.$$

At fixed $N$ and $V$ this is proportional to $T^{a+1}$, so

$$c=a(a+1)\,\frac{\zeta(a+1)}{\zeta(a)}\left(\frac T{T_c}\right)^a\qquad(T<T_c).\tag{10}$$

When $z<1$, the fugacity changes with temperature. We differentiate $N=Z\,g_a(z)$ at fixed $N$ and $V$, using (4) and $T\,dZ/dT=aZ$:

$$0=a\,g_a+g_{a-1}\,T\frac{d\ln z}{dT},\qquad\text{so}\qquad T\frac{d\ln z}{dT}=-a\,\frac{g_a}{g_{a-1}}.$$

The derivative of the energy in (5) has one term from the factor $T^{a+1}$ and one from the fugacity:

$$C_V=a\,k_BZ\left[(a+1)\,g_{a+1}+g_a\,T\frac{d\ln z}{dT}\right].$$

Inserting the derivative of $\ln z$ and dividing by $Nk_B=k_BZg_a$ gives

$$c=a(a+1)\,\frac{g_{a+1}(z)}{g_a(z)}-a^2\,\frac{g_a(z)}{g_{a-1}(z)}\qquad(z<1).\tag{11}$$

For $a\le1$ this formula covers all $T>0$. The Bose functions are smooth and positive for $0<z<1$, so by the implicit function theorem $z$ and $c$ are smooth functions of temperature.

As $T\to\infty$ at fixed density, $g_a=N/Z$ tends to zero, and so does $z$. Every $g_\nu(z)/z$ then tends to 1, which gives $c\to a(a+1)-a^2=a$.

## Problem 6. Continuity or jump at the transition

*For $a>1$, compare the limits $c_-$ and $c_+$ of the heat capacity as $T_c$ is approached from below and from above.*

**Solution.** Equation (10) gives

$$c_-=a(a+1)\,\frac{\zeta(a+1)}{\zeta(a)}.\tag{12}$$

From above, (8) shows that $z\to1$ as $T\to T_c$. Both $g_a$ and $g_{a+1}$ have finite limits, so the energy is continuous and the first term of (11) tends to $c_-$. The difference between the two sides comes from the second term:

$$c_--c_+=a^2\,\zeta(a)\,\lim_{z\to1}\frac1{g_{a-1}(z)}.$$

The convergence question of Problem 3 thus returns, with $a-1$ in place of $a$.

- For $1<a\le2$ the order $a-1$ is at most 1, so $g_{a-1}$ diverges by (6). The difference vanishes and **the heat capacity is continuous**.
- For $a>2$ the function $g_{a-1}$ tends to the finite value $\zeta(a-1)$. **The heat capacity jumps down on heating through $T_c$**, by

$$\boxed{\Delta C_V=(c_--c_+)\,Nk_B=a^2\,\frac{\zeta(a)}{\zeta(a-1)}\,Nk_B\qquad(a>2).}\tag{13}$$

In terms of dimension and dispersion there are three classes: no condensation for $d\le s$, condensation with a continuous heat capacity for $s<d\le2s$, and condensation with a jump for $d>2s$.

## Problem 7. Quadratic dispersion in one to five dimensions

*Take $E=\hbar^2k^2/2m$ for particles of mass $m$. Classify $d=1,\dots,5$ and evaluate $T_c$, $c_-$ and $c_+$ where they exist.*

**Solution.** Here $s=2$, $A=\hbar^2/2m$ and $a=d/2$. In (2) the product $a\,\Gamma(a)=\Gamma(d/2+1)$ cancels the gamma function in $\Omega_d$, which leaves

$$Z=V\left(\frac{k_BT}{4\pi A}\right)^{d/2}=\frac V{\lambda^d},\qquad\lambda=\sqrt{\frac{2\pi\hbar^2}{mk_BT}}.$$

The length $\lambda$ is the thermal wavelength. We define a temperature scale $T_0$ by $n\lambda^d=1$, that is,

$$k_BT_0=\frac{2\pi\hbar^2}{m}\,n^{2/d}.\tag{14}$$

The number equation in (5) and the critical condition (7) become

$$g_{d/2}(z)=\left(\frac{T_0}{T}\right)^{d/2},\qquad T_c=\frac{T_0}{\zeta(d/2)^{2/d}}\quad(d>2).\tag{15}$$

The criterion $a>1$ excludes $d=1$ and $d=2$. In the borderline case $d=2$, the closed form of $g_1$ in (6) solves the number equation:

$$z=1-e^{-T_0/T},\qquad N_0=e^{T_0/T}-1.\tag{16}$$

This occupation grows exponentially on cooling, but it is independent of the size of the system, so $N_0/N\to0$ at every $T>0$.

The cases $d=3$ and $d=4$ lie in the range $1<a\le2$, and $d=5$ has $a>2$. Equations (12), (13) and (15) give:

| $d$ | $a$ | $T_c/T_0$ | $c_-$ | $c_+$ | $\Delta C_V/Nk_B$ |
|---|---|---|---|---|---|
| 1 | 1/2 | no transition | – | – | – |
| 2 | 1 | no transition | – | – | – |
| 3 | 3/2 | 0.527 | 1.926 | 1.926 | 0 |
| 4 | 2 | 0.780 | 4.385 | 4.385 | 0 |
| 5 | 5/2 | 0.889 | 7.349 | 4.140 | 3.209 |

## Problem 8. How three and four dimensions differ

*The heat capacity is continuous for both $d=3$ and $d=4$. Find its one-sided slopes at $T_c$ with respect to $t=T/T_c-1$.*

**Solution.** From below, (10) gives the slope $a\,c_-$. Above $T_c$ we write $z=e^{-\eta}$, so that $dg_\nu/d\eta=-g_{\nu-1}$. The sign $\sim$ means that the ratio of the two sides tends to 1 as $t\to0^+$. Equation (8) gives

$$\zeta(a)-g_a\sim a\,\zeta(a)\,t,$$

and it also lets us write (11) as

$$c=c_-(1+t)^a\,\frac{g_{a+1}}{\zeta(a+1)}-W,\qquad W=a^2\frac{g_a}{g_{a-1}}.$$

Since $g_a\le\zeta(a)$, the difference $\zeta(a+1)-g_{a+1}$ lies between 0 and $\zeta(a)\,\eta$. Provided $\eta/t\to0$, the first term of $c$ therefore keeps the slope $a\,c_-$, and any change of slope comes from $W$.

**Three dimensions.** The terms of $g_{1/2}$ decrease with $j$, so the sum lies between the integrals of $x^{-1/2}e^{-\eta x}$ from 1 to $\infty$ and from 0 to $\infty$. These differ by less than 2, and the second equals $\sqrt{\pi/\eta}$. Hence $g_{1/2}\sim\sqrt{\pi/\eta}$, and integration over $\eta$ gives $\zeta(3/2)-g_{3/2}\sim2\sqrt{\pi\eta}$. It follows that

$$\sqrt\eta\sim\frac{3\,\zeta(3/2)}{4\sqrt\pi}\,t,\qquad W\sim\frac94\,\zeta(3/2)\sqrt{\frac\eta\pi}\sim\frac{27\,\zeta(3/2)^2}{16\pi}\,t.$$

The proviso holds because $\eta$ is of order $t^2$. The slope drops by 3.666, from 2.889 below $T_c$ to -0.777 above it. The heat capacity thus has a peak with a finite slope on each side.

**Four dimensions.** Now $g_1=-\ln(1-e^{-\eta})\sim\ln(1/\eta)$, and integration gives $\zeta(2)-g_2\sim\eta\ln(1/\eta)$. Therefore

$$t\sim\frac{\eta\ln(1/\eta)}{2\,\zeta(2)},\qquad W\sim\frac{4\,\zeta(2)}{\ln(1/\eta)}.$$

Again $\eta/t\to0$. The term $W$ vanishes at $T_c$, but $W/t$ diverges. The heat capacity rises to its peak with slope 8.769 and leaves it with a vertical downward tangent.

## Problem 9. One model gas in five dimensions

*Treat the excitons of a model semiconductor as the ideal spinless bosons of Problem 7, with a fixed particle number. Take an assumed mass of 0.5 electron masses and an assumed spacing $n^{-1/d}$ of 20 nm, the same in every dimension. The cases $d=1,2,3$ stand for a wire, a layer and a bulk crystal, and $d=4,5$ continue the model formally. Find the model's condensate fraction at $T_1$ = 10 K and its heat capacity at $T_1$ and at $T_2$ = 50 K.*

**Solution.** With equal spacings, (14) gives the same scale in all five dimensions, $T_0$ = 27.8 K. The critical temperatures follow from (15) and are listed in the table below. All three lie between $T_1$ and $T_2$.

At $T_1$ the gases with $d=3,4,5$ are therefore condensed, and (9) and (10) apply. For $d=1$, solving (15) numerically gives $z$ = 0.715, and the ground state holds on average 2.51 particles. For $d=2$, (16) gives $z$ = 0.938 and a mean occupation of 15.1. Both occupations are vanishing fractions of $N$ in the thermodynamic limit, and the heat capacity follows from (11).

At $T_2$ none of the five gases is condensed. We solve (15) for $z$ in each dimension and insert the result in (11).

| $d$ | $T_c$ (K) | $N_0/N$ at $T_1$ | $c$ at $T_1$ | $z$ at $T_2$ | $c$ at $T_2$ | $c$ as $T\to\infty$ |
|---|---|---|---|---|---|---|
| 1 | none | 0 | 0.371 | 0.477 | 0.437 | 1/2 |
| 2 | none | 0 | 0.826 | 0.426 | 0.992 | 1 |
| 3 | 14.6 | 0.436 | 1.09 | 0.357 | 1.56 | 3/2 |
| 4 | 21.7 | 0.787 | 0.935 | 0.285 | 2.08 | 2 |
| 5 | 24.7 | 0.896 | 0.766 | 0.221 | 2.58 | 5/2 |

On heating from $T_1$ to $T_2$, the heat capacity of the model varies smoothly for $d=1$ and $d=2$. For $d=3,4,5$ the condensate fraction falls as $1-(T/T_c)^{d/2}$ and vanishes at $T_c$. At that temperature the heat capacity has a kink for $d=3$, a continuous peak with a vertical tangent on its upper side for $d=4$, and a downward jump of 3.209 $Nk_B$ for $d=5$.